# Which configurations emit the 13.5 nm light of a dense tin plasma: a program that tests the result

```python
"""
Result under test: in LTE the share of 13.5 nm light that ends on the ground
configuration is G = p0*s0/<s>; it falls below one half in a hot, dense plasma
and is close to one in a thin plasma.
p0 : population of the ground configuration 4p6 4d^m
s  : absorption strength of a configuration in the band,
     sum of f*n_lower*(1 - n_upper/g_upper) over 4p-4d and 4d-4f
k  : number of electrons missing from the shells of the ground configuration
G: lower configuration is ground; S: upper k=1, lower excited;
M: upper k>=2; B: both k>=2 (a part of M).
Model ion of charge 12 with round shell energies, not a fit to tin:
self-consistent excitation energies of Sn12+ lie about 16-41 eV lower, and with
them the LTE value of G at 35 eV is about 0.08 instead of 0.28. The shares and
crossovers are therefore those of the model, not of tin.
Energies in eV, densities in cm^-3.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import comb, genlaguerre
from sympy.physics.wigner import wigner_3j

EV = const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
RYDBERG = HARTREE / 2
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
T_ATOMIC = const.physical_constants["atomic unit of time"][0]
ALPHA = const.alpha

names = ["4p", "4d", "4f", "5s", "5p", "5d", "5f"]
n_quantum = [4, 4, 4, 5, 5, 5, 5]
ell = np.array([1, 2, 3, 0, 1, 2, 3])
g = 2 * (2 * ell + 1)
e = np.array([-92.0, 0.0, 92.0, 105.0, 130.0, 160.0, 175.0])
LIMIT = 270.0          # ionization limit above the ground configuration
Z_EFF = 24.0           # effective charge of the radial functions
GAUNT = 0.5            # effective Gaunt factor of collisions
T0, NE0, CHARGE = 35.0, 1e20, 12
BAND = [(0, 1), (1, 2)]   # (lower shell, upper shell)

# ---------- radial functions for unit charge, then scaled ----------
r = np.linspace(1e-6, 200.0, 20001)


def radial(n, l):
    x = 2 * r / n
    p = r * x**l * np.exp(-x / 2) * genlaguerre(n - l - 1, 2 * l + 1)(x)
    return p / np.sqrt(simpson(p * p, x=r))


def direct_integral(p1, p2):
    inside = cumulative_trapezoid(p1**2, r, initial=0)
    outer = cumulative_trapezoid(p1**2 / r, r, initial=0)
    return simpson(p2**2 * (inside / r + outer[-1] - outer), x=r)


P = [radial(n, l) for n, l in zip(n_quantum, ell)]
p2p = radial(2, 1)
assert abs(direct_integral(p2p, p2p) - 93 / 512) < 1e-4
F = np.array([[direct_integral(a, b) for b in P] for a in P])
F = (F + F.T) / 2 * Z_EFF * HARTREE

A, f_abs, dipole = {}, {}, {}
for b, a in itertools.product(range(7), repeat=2):
    if e[a] > e[b] and abs(ell[a] - ell[b]) == 1:
        R = simpson(P[a] * r * P[b], x=r) / Z_EFF
        w = (e[a] - e[b]) / HARTREE
        lmax = max(ell[a], ell[b])
        dipole[b, a] = abs(R)
        A[b, a] = (4 / 3 * ALPHA**3 * w**3 * lmax * R**2
                   / (2 * ell[a] + 1) / T_ATOMIC)
        f_abs[b, a] = 2 / 3 * w * lmax * R**2 / (2 * ell[b] + 1)
for b, a in BAND:
    closed = 1.5 * 4 * np.sqrt(16 - ell[a]**2) / Z_EFF
    assert abs(dipole[b, a] / closed - 1) < 1e-4

# ---------- configuration average from explicit determinants ----------
p_orb = [(m, s) for m in (-1, 0, 1) for s in (0, 1)]
d_orb = [(m, s) for m in range(-2, 3) for s in (0, 1)]
reduced = 15 * float(wigner_3j(1, 1, 2, 0, 0, 0))**2
square = np.zeros((6, 10))
for i, (m, s) in enumerate(p_orb):
    for j, (M, t) in enumerate(d_orb):
        if s == t:
            square[i, j] = reduced * sum(
                float(wigner_3j(1, 1, 2, -m, q, M))**2 for q in (-1, 0, 1))
total, states = 0.0, 0
for p_occ in itertools.combinations(range(6), 4):
    holes = [i for i in range(6) if i not in p_occ]
    for d_occ in itertools.combinations(range(10), 2):
        total += square[np.ix_(holes, d_occ)].sum()
        states += 1
average_explicit = total / states
one_electron = 2 / (2 * 2 + 1)       # l_max/(2 l_upper + 1)
average_formula = one_electron * 2 * (1 - 4 / 6)
assert abs(average_explicit / average_formula - 1) < 1e-10


# ---------- configurations and LTE populations ----------
def configurations(count, caps):
    if len(caps) == 1:
        return [(count,)] if count <= caps[0] else []
    return [(k,) + rest for k in range(min(count, caps[0]) + 1)
            for rest in configurations(count - k, caps[1:])]


def model(m):
    ground = np.array([6, m, 0, 0, 0, 0, 0])
    occ = np.array(configurations(6 + m, tuple(int(x) for x in g)))
    return ground, occ


def lte(occ, ground, T, coulomb=False):
    delta = occ - ground
    energy = delta @ e
    if coulomb:
        energy = energy + 0.5 * np.einsum("ci,ij,cj->c", delta, F, delta)
    weight = np.prod(comb(g, occ), axis=1) * np.exp(-energy / T)
    return weight / weight.sum()


def lines(occ, pop, ground):
    """In-band emission, listed by upper configuration."""
    out = []
    for b, a in BAND:
        rate = pop * A[b, a] * occ[:, a] * (1 - occ[:, b] / g[b])
        ok = (occ[:, a] > 0) & (occ[:, b] < g[b])
        low = occ[ok].copy()
        low[:, a] -= 1
        low[:, b] += 1
        k_up = np.abs(occ[ok] - ground).sum(axis=1) // 2
        k_low = np.abs(low - ground).sum(axis=1) // 2
        shift = (low - ground) @ (F[a] - F[b])
        out.append(np.column_stack(
            [rate[ok], k_up, k_low, (occ[ok] - ground) @ e, shift]))
    return np.vstack(out)


def shares(occ, pop, ground):
    t = lines(occ, pop, ground)
    w, up, low = t[:, 0] / t[:, 0].sum(), t[:, 1], t[:, 2]
    return np.array([w[low == 0].sum(), w[(up == 1) & (low > 0)].sum(),
                     w[up >= 2].sum(), w[(up >= 2) & (low >= 2)].sum()])


def strength(occ):
    return sum(f_abs[b, a] * occ[:, b] * (1 - occ[:, a] / g[a])
               for b, a in BAND)


ground, occ = model(2)
pop = lte(occ, ground, T0)
i0 = int(np.where((occ == ground).all(axis=1))[0][0])
lte_shares = shares(occ, pop, ground)
s_all = strength(occ)
s_mean = pop @ s_all
G_formula = pop[i0] * s_all[i0] / s_mean
assert abs(lte_shares[0] / G_formula - 1) < 1e-9
assert abs(lte_shares[:3].sum() - 1) < 1e-12


def ground_population(T, extra=()):
    """Partition function by recursion over single spin-orbitals."""
    N = int(ground.sum())
    z = np.zeros(N + 1)
    z[0] = 1
    for energy, deg in list(zip(e, g)) + list(extra):
        for _ in range(int(deg)):
            z[1:] = z[1:] + np.exp(-energy / T) * z[:-1]
    return comb(10, 2) * np.exp(-(ground @ e) / T) / z[N]


assert abs(ground_population(T0) / pop[i0] - 1) < 1e-9
outer = [(LIMIT - RYDBERG * (CHARGE + 1)**2 / 25, 18),
         (LIMIT - RYDBERG * (CHARGE + 1)**2 / 36, 72)]
p0_outer = ground_population(T0, outer)
T_cross = brentq(lambda T: shares(occ, lte(occ, ground, T), ground)[0] - 0.5,
                 10, 70)

# ---------- collisional-radiative model ----------
speed = np.sqrt(8 * EV / (np.pi * const.m_e)) * 100   # mean speed at 1 eV
cross_const = 8 * np.pi / np.sqrt(3) * np.pi * BOHR_CM**2 * RYDBERG**2


def excitation(b, a, T):
    gap = e[a] - e[b]
    return (cross_const * speed * f_abs[b, a] * GAUNT
            / (gap * np.sqrt(T)) * np.exp(-gap / T))


gap = e[1] - e[0]


def integrand(E):
    sigma = cross_const * f_abs[0, 1] * GAUNT / (E * gap)
    v = np.sqrt(2 * E * EV / const.m_e) * 100
    return sigma * v * 2 * np.sqrt(E / np.pi) * T0**-1.5 * np.exp(-E / T0)


rate_quad = quad(integrand, gap, gap + 40 * T0, epsabs=0, epsrel=1e-9)[0]
assert abs(rate_quad / excitation(0, 1, T0) - 1) < 1e-6

cr_occ = occ[(occ - ground) @ e <= 600.0]
index = {tuple(c): i for i, c in enumerate(cr_occ.tolist())}
size = len(cr_occ)
collide, radiate = np.zeros((size, size)), np.zeros((size, size))
for (b, a), rate_A in A.items():
    up_rate = excitation(b, a, T0)
    down_rate = up_rate * g[b] / g[a] * np.exp((e[a] - e[b]) / T0)
    for i, c in enumerate(cr_occ.tolist()):
        if c[b] == 0 or c[a] == g[a]:
            continue
        u = list(c)
        u[b] -= 1
        u[a] += 1
        j = index.get(tuple(u))
        if j is None:
            continue
        up = c[b] * (1 - c[a] / g[a]) * up_rate
        active = u[a] * (1 - u[b] / g[b])
        collide[j, i] += up
        collide[i, i] -= up
        collide[i, j] += active * down_rate
        collide[j, j] -= active * down_rate
        radiate[i, j] += active * rate_A
        radiate[j, j] -= active * rate_A
g_index = index[tuple(ground.tolist())]


def steady(ne):
    matrix = ne * collide + radiate
    matrix /= np.abs(matrix).max()
    matrix[g_index] = 1.0
    rhs = np.zeros(size)
    rhs[g_index] = 1.0
    result = np.linalg.solve(matrix, rhs)
    assert result.min() > -1e-8
    return result


def cr_shares(ne):
    return shares(cr_occ, steady(ne), ground)


densities = [1e14, 1e17, 1e18, 1e19, 1e20, 1e21, 1e24]
scan = {ne: cr_shares(ne) for ne in densities}
assert scan[1e14][0] > 0.9
assert scan[1e17][0] > scan[1e19][0] > scan[1e21][0]
assert scan[NE0][0] < 0.5 and lte_shares[0] < 0.5
# the finite set of configurations (up to 600 eV) costs less than 0.01
assert np.abs(scan[1e24] - lte_shares).max() < 0.01
ne_cross = 10**brentq(lambda x: cr_shares(10**x)[0] - 0.5, 17, 21, xtol=1e-4)

# ---------- size of neglected effects ----------
table = lines(occ, pop, ground)
excited = table[:, 2] > 0
shift_mean = np.average(table[excited, 4], weights=table[excited, 0])
shift_rms = np.sqrt(np.average(table[excited, 4]**2,
                               weights=table[excited, 0]))
assert shift_rms < 0.05 * gap
G_coulomb = shares(occ, lte(occ, ground, T0, True), ground)[0]
assert G_coulomb < 0.5
cr_pop = steady(NE0)
cr_table = lines(cr_occ, cr_pop, ground)
above = (cr_table[cr_table[:, 3] > LIMIT, 0].sum() / cr_table[:, 0].sum())
G_no_auto = scan[NE0][0] / (1 - above)
ion_density = NE0 / CHARGE
WIDTH, LENGTH = 10.0, 50e-4
area = 2 * np.pi**2 * ALPHA * BOHR_CM**2 * HARTREE
s_cr = cr_pop @ strength(cr_occ)
depth = area * s_cr / WIDTH * (1 - np.exp(-gap / T0)) * ion_density * LENGTH
wave = const.h / np.sqrt(2 * np.pi * const.m_e * T0 * EV)
degeneracy = NE0 * 1e6 * wave**3 / 2
radius = (3 / (4 * np.pi * ion_density * 1e6))**(1 / 3)
lowering = (1.5 * (CHARGE + 1) * const.e
            / (4 * np.pi * const.epsilon_0 * radius))


def critical(wavelength):
    omega = 2 * np.pi * const.c / wavelength
    return const.epsilon_0 * const.m_e * omega**2 / const.e**2 * 1e-6


def fmt(x):
    return " ".join(f"{v:.3f}" for v in x)


print("shell energies (eV):", " ".join(f"{n}:{x:.0f}" for n, x in zip(names, e)))
print(f"T = {T0:.0f} eV, ne = {NE0:.1e} cm^-3, ion charge = {CHARGE}")
print(f"ionization limit = {LIMIT:.0f} eV, Z_eff = {Z_EFF:.0f}, Gaunt = {GAUNT}")
print(f"band: {gap:.1f} eV = {const.h*const.c/(gap*EV)*1e9:.2f} nm")
print(f"determinant average, formula: {average_explicit:.6f} {average_formula:.6f}")
for b, a in BAND:
    print(f"{names[b]}-{names[a]}: R = {dipole[b, a]:.4f} bohr, "
          f"f = {f_abs[b, a]:.3f}, A = {A[b, a]:.3e} 1/s")
    down = excitation(b, a, T0) * g[b] / g[a] * np.exp(gap / T0)
    print(f"  collisional de-excitation at ne: {down * NE0:.3e} 1/s")
print(f"Boltzmann factor of one 92 eV quantum: {np.exp(-gap / T0):.4f}")
print("LTE population and strength s of configurations:")
for c in [(6, 2, 0), (5, 3, 0), (6, 1, 1), (4, 4, 0), (5, 2, 1), (4, 3, 1)]:
    i = int(np.where((occ == np.array(c + (0,) * 4)).all(axis=1))[0][0])
    print(f"  4p{c[0]} 4d{c[1]} 4f{c[2]}: {pop[i]:.4f}, s = {s_all[i]:.3f}")
print(f"LTE mean strength <s> = {s_mean:.3f}")
print(f"G from p0*s0/<s> = {G_formula:.4f}, by direct sum = {lte_shares[0]:.4f}")
print("LTE shares G S M B:", fmt(lte_shares))
for T in (20, 25, 30, 40, 50):
    print(f"  LTE at T = {T} eV: G S M B =",
          fmt(shares(occ, lte(occ, ground, T), ground)))
print(f"LTE temperature with G = 1/2: {T_cross:.1f} eV")
print(f"configurations in the collisional-radiative model: {size}")
for ne in densities:
    print(f"  ne = {ne:.0e} cm^-3: G S M B =", fmt(scan[ne]))
print(f"density with G = 1/2: {ne_cross:.2e} cm^-3")
print(f"  same with Gaunt factor 0.2: {ne_cross * GAUNT / 0.2:.2e} cm^-3")
print(f"critical density, 1.064 um laser: {critical(1.064e-6):.2e} cm^-3")
print(f"critical density, 10.6 um laser: {critical(10.6e-6):.2e} cm^-3")
print(f"spectator line shift: mean {shift_mean:.2f} eV, rms {shift_rms:.2f} eV")
print(f"LTE G with Coulomb terms in the populations: {G_coulomb:.3f}")
for m in (1, 4, 6):
    gr, oc = model(m)
    print(f"  LTE, 4d^{m} ground, same energies: G S M B =",
          fmt(shares(oc, lte(oc, gr, T0), gr)))
print(f"LTE p0: {pop[i0]:.4f}; with 5g and n=6 added: {p0_outer:.4f}")
print(f"share from above the ionization limit at ne: {above:.3f}")
print(f"  G if all of that light is lost, other populations fixed: {G_no_auto:.3f}")
print(f"optical depth ({LENGTH*1e4:.0f} um, width {WIDTH:.0f} eV): {depth:.2f}")
print(f"ion-sphere continuum lowering: {lowering:.1f} eV")
print(f"electron degeneracy n*lambda^3/2: {degeneracy:.1e}")
print("all good")
```

Output:

```
shell energies (eV): 4p:-92 4d:0 4f:92 5s:105 5p:130 5d:160 5f:175
T = 35 eV, ne = 1.0e+20 cm^-3, ion charge = 12
ionization limit = 270 eV, Z_eff = 24, Gaunt = 0.5
band: 92.0 eV = 13.48 nm
determinant average, formula: 0.266667 0.266667
4p-4d: R = 0.8660 bohr, f = 1.127, A = 2.483e+11 1/s
  collisional de-excitation at ne: 9.824e+11 1/s
4d-4f: R = 0.6614 bohr, f = 0.592, A = 1.552e+11 1/s
  collisional de-excitation at ne: 6.140e+11 1/s
Boltzmann factor of one 92 eV quantum: 0.0722
LTE population and strength s of configurations:
  4p6 4d2 4f0: 0.2431, s = 6.593
  4p5 4d3 4f0: 0.2808, s = 5.719
  4p6 4d1 4f1: 0.0546, s = 6.635
  4p4 4d4 4f0: 0.0887, s = 5.071
  4p5 4d2 4f1: 0.1064, s = 5.607
  4p4 4d3 4f1: 0.0512, s = 4.804
LTE mean strength <s> = 5.807
G from p0*s0/<s> = 0.2760, by direct sum = 0.2760
LTE shares G S M B: 0.276 0.168 0.556 0.209
  LTE at T = 20 eV: G S M B = 0.839 0.065 0.096 0.005
  LTE at T = 25 eV: G S M B = 0.642 0.128 0.229 0.032
  LTE at T = 30 eV: G S M B = 0.439 0.167 0.394 0.099
  LTE at T = 40 eV: G S M B = 0.165 0.144 0.692 0.345
  LTE at T = 50 eV: G S M B = 0.055 0.080 0.864 0.608
LTE temperature with G = 1/2: 28.4 eV
configurations in the collisional-radiative model: 157
  ne = 1e+14 cm^-3: G S M B = 0.998 0.002 0.000 0.000
  ne = 1e+17 cm^-3: G S M B = 0.993 0.004 0.003 0.000
  ne = 1e+18 cm^-3: G S M B = 0.951 0.022 0.027 0.000
  ne = 1e+19 cm^-3: G S M B = 0.705 0.108 0.187 0.021
  ne = 1e+20 cm^-3: G S M B = 0.377 0.168 0.455 0.134
  ne = 1e+21 cm^-3: G S M B = 0.291 0.169 0.540 0.195
  ne = 1e+24 cm^-3: G S M B = 0.277 0.169 0.554 0.207
density with G = 1/2: 3.34e+19 cm^-3
  same with Gaunt factor 0.2: 8.36e+19 cm^-3
critical density, 1.064 um laser: 9.85e+20 cm^-3
critical density, 10.6 um laser: 9.92e+18 cm^-3
spectator line shift: mean 0.45 eV, rms 0.80 eV
LTE G with Coulomb terms in the populations: 0.285
  LTE, 4d^1 ground, same energies: G S M B = 0.212 0.105 0.683 0.291
  LTE, 4d^4 ground, same energies: G S M B = 0.276 0.235 0.488 0.212
  LTE, 4d^6 ground, same energies: G S M B = 0.176 0.195 0.629 0.379
LTE p0: 0.2431; with 5g and n=6 added: 0.2214
share from above the ionization limit at ne: 0.240
  G if all of that light is lost, other populations fixed: 0.497
optical depth (50 um, width 10 eV): 2.53
ion-sphere continuum lowering: 9.2 eV
electron degeneracy n*lambda^3/2: 8.0e-05
all good
```
